# Why a Shallow Acceptor Is Not a Mirror-Image Donor

## What symmetry allows

Near a band edge we take the kinetic energy to be quadratic in the wave vector $\mathbf k$, leaving out the linear terms that a crystal without inversion symmetry can have. Suppose first that it is unchanged when $\mathbf k$ and the band-edge spin are rotated together. Its spin dependence must then come from contracting $k_ak_b$ with a symmetric product of spin matrices.

For spin one half, $\sigma_a\sigma_b+\sigma_b\sigma_a=2\delta_{ab}$, so $k^2$ is the only possible term. The valence edge of a diamond or zinc-blende semiconductor with a remote split-off band has $J=3/2$. There the symmetric products $J_aJ_b+J_bJ_a$ have a nonzero traceless part, and a second term is allowed, proportional to

$$
(\mathbf k\cdot\mathbf J)^2-\tfrac54k^2=k^2M(\hat{\mathbf k}),\qquad M(\mathbf n)=(\mathbf n\cdot\mathbf J)^2-\tfrac54 .
$$

Here $\mathbf J$ is in units of $\hbar$. Since $(\mathbf n\cdot\mathbf J)^2$ is $9/4$ or $1/4$, $M=+1$ for heavy holes and $-1$ for light holes, so $M^2=1$. The trace is zero because $J_x^2+J_y^2+J_z^2=15/4$.

Count hole energy as positive into the valence band. With Luttinger parameters $\gamma_1$ and $\gamma$, and a singly charged acceptor in a medium of relative permittivity $\varepsilon$,

$$
H=\frac{\hbar^2}{2m_0}\left[(\gamma_1+\tfrac52\gamma)k^2-2\gamma(\mathbf k\cdot\mathbf J)^2\right]-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}.
$$

Measure length in $a^*=\varepsilon\gamma_1a_0$ and energy in $Ry^*=Ry/(\gamma_1\varepsilon^2)$. Then $\hbar^2\gamma_1/(2m_0a^{*2})=Ry^*$ and $e^2/(4\pi\varepsilon_0\varepsilon a^*)=2Ry^*$, so

$$
H=k^2-\mu k^2M(\hat{\mathbf k})-\frac2r,\qquad \mu=\frac{2\gamma}{\gamma_1}.
$$

The heavy and light kinetic energies are $(1-\mu)k^2$ and $(1+\mu)k^2$.

## The counter-example

It is tempting to treat an acceptor as the mirror image of a simple donor, with the charges reversed. This mirror-image picture replaces the hole by a spin-half particle of inverse mass $\gamma_1$. It predicts a pure s doublet at $-1\,Ry^*$.

Take the round model parameters $\gamma_1=5$, $\gamma_2=1$, $\gamma_3=1.5$, $\varepsilon=12$. The spherical average is $\gamma=(2\gamma_2+3\gamma_3)/5=1.3$, so $\mu=2.6/5=0.52$. The units are $Ry^*=Ry/(5\times12^2)=18.90$ meV and $a^*=60a_0=3.175$ nm.

**The two channels.** The total $\mathbf F=\mathbf L+\mathbf J$ is conserved. For $F=3/2$ and even parity, $L$ can be 0 or 2, once each. If $\chi$ is a constant four-component spinor, the general state is

$$
\Psi=f_0(r)\chi+f_2(r)M(\hat{\mathbf r})\chi .
$$

The second part is pure d-wave, because $M(\hat{\mathbf r})$ contracts $\hat r_a\hat r_b$ with a traceless tensor. It transforms like $\chi$, because $M$ is invariant under joint rotations. The four choices of $\chi$ give four states of equal energy.

**From s to d.** With $k_ak_b=-\partial_a\partial_b$ and

$$
\partial_a\partial_bf_0=\left(f_0''-\frac{f_0'}r\right)\hat r_a\hat r_b+\delta_{ab}\frac{f_0'}r,
$$

the $\delta_{ab}$ term drops out by tracelessness. Hence

$$
-\mu k^2M(\hat{\mathbf k})\,f_0\chi=\mu\left(f_0''-\frac{f_0'}r\right)M(\hat{\mathbf r})\chi .
$$

**From d to s.** A Fourier transform keeps the angular type, so $f_2M(\hat{\mathbf r})\chi$ becomes $g_2(k)M(\hat{\mathbf k})\chi$. Multiplication by $k^2M(\hat{\mathbf k})$ gives $k^2g_2\chi$, which is pure s. Its radial form follows from hermiticity. For any smooth, decaying $h(r)$, two integrations by parts in the first term and one in the second give

$$
\mu\int r^2f_2\left(h''-\frac{h'}r\right)dr=\mu\int h\left[(r^2f_2)''+(rf_2)'\right]dr .
$$

The square bracket is $r^2f_2''+5rf_2'+3f_2$. Dividing by the radial weight $r^2$ and adding the scalar terms, we obtain

$$
-f_0''-\frac{2f_0'}r-\frac{2f_0}r+\mu\left(f_2''+\frac{5f_2'}r+\frac{3f_2}{r^2}\right)=Ef_0,
$$

$$
-f_2''-\frac{2f_2'}r+\frac{6f_2}{r^2}-\frac{2f_2}r+\mu\left(f_0''-\frac{f_0'}r\right)=Ef_2 .
$$

**Reading the solution.** The lowest solution has $E=-1.332\,Ry^*$ and d weight $w_2=0.119$. The binding energy is $1.332\times18.90=25.2$ meV, about a third above the mirror-image value of 18.9 meV. In electron energies the acceptor level lies this far above the valence edge. A separate solution of the four-component problem in three-dimensional Gaussians, which makes no use of $F$, gives the same energy and d weight to the digits quoted and a ground multiplicity of four. The values are in the numerical output.

Changing the sign of $\mu$ is undone by changing the sign of $f_2$, so $E$ and $w_2$ are even in $\mu$. For weak coupling both the energy shift and $w_2$ therefore start at order $\mu^2$. From $\mu=0.2$ to $0.4$ the weight rises from 0.017 to 0.069, close to the factor of four expected at leading order.

At $\mu=0$ the level is pure s but still fourfold. The degeneracy comes from the $J=3/2$ edge; the d-wave comes from the heavy-light coupling.

## d-wave character alone does not identify an acceptor

Consider a donor in one ellipsoidal valley, with energies in units set by the transverse mass and $\lambda$ the ratio of longitudinal to transverse inverse mass. Its kinetic energy can be written

$$
k_x^2+k_y^2+\lambda k_z^2=\frac{2+\lambda}3k^2-(1-\lambda)\left(k_z^2-\frac{k^2}3\right).
$$

The last term is a rank-two tensor and mixes d into s whenever $\lambda\ne1$. For $\lambda=0.2$, with the envelope limited to $L\le2$, the d weight is 0.068 (it rises to 0.082 when higher $L$ are included), yet the level is only a spin doublet. Combining several equivalent valleys is a separate matter. The pure s doublet belongs to an isotropic, nondegenerate band.

## The general statement

In a cubic crystal $\gamma_2$ and $\gamma_3$ differ, and $\mu M$ is replaced by

$$
M_c(\mathbf n)=\frac{2\gamma_2}{\gamma_1}\sum_an_a^2\left(J_a^2-\tfrac54\right)+\frac{2\gamma_3}{\gamma_1}\sum_{a<b}n_an_b(J_aJ_b+J_bJ_a).
$$

Let $\mu_m=2\max(|\gamma_2|,|\gamma_3|)/\gamma_1$.

**Statement.** Let $H=k^2[1-M_c(\hat{\mathbf k})]-2/r$, without strain or external field. If $\mu_m<3/4$, the ground level is fourfold degenerate and transforms as $J=3/2$, the representation $\Gamma_8$ of the tetrahedral double group. If $\gamma_2$ and $\gamma_3$ are not both zero, no state of this level is a pure s-wave.

### Proof

**1. The size of $M_c$.** Write $M(\mathbf n)=\sum_{i=1}^5d_i(\mathbf n)\Gamma_i$, where

$$
d_{1,2,3}=\sqrt3\,(n_yn_z,\;n_zn_x,\;n_xn_y),\quad d_4=\tfrac{\sqrt3}2(n_x^2-n_y^2),\quad d_5=\tfrac12(3n_z^2-1).
$$

The matrices are $\Gamma_1=(J_yJ_z+J_zJ_y)/\sqrt3$ and its cyclic partners, $\Gamma_4=(J_x^2-J_y^2)/\sqrt3$ and $\Gamma_5=J_z^2-5/4$. Direct expansion gives $\sum_id_i^2=1$.

The 15 products $d_id_j$ are linearly independent on the sphere. Indeed $d_5^2=P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$ contains $L=0,2,4$, and rotations then generate all $1+5+9=15$ functions. Comparing coefficients in $M^2=1=\sum_id_i^2$ therefore gives $\Gamma_i\Gamma_j+\Gamma_j\Gamma_i=2\delta_{ij}$. In $M_c$ the terms $i=4,5$ carry $2\gamma_2/\gamma_1$ and the others $2\gamma_3/\gamma_1$, so

$$
M_c^2=\frac4{\gamma_1^2}\left[\gamma_2^2(d_4^2+d_5^2)+\gamma_3^2(d_1^2+d_2^2+d_3^2)\right]\le\mu_m^2 .
$$

**2. At least four low states.** Take the trial states $e^{-r}\chi$. Their momentum density is spherical. The angular average of $M_c$ vanishes, because $n_a^2$ averages to $1/3$ and $n_an_b$ to zero for $a\ne b$. On these four states $H$ is thus represented by $-1$ times the identity. By the min-max principle, at least four eigenvalues lie at or below $-1$.

**3. No more than four.** By part 1,

$$
H\ge H_h=(1-\mu_m)k^2-\frac2r .
$$

The comparison operator $H_h$ has four 1s states at $-1/(1-\mu_m)$, and its next level is at $-1/[4(1-\mu_m)]$. By min-max the fifth eigenvalue of $H$ is no lower than this value, which exceeds $-1$ when $\mu_m<3/4$. Exactly four states therefore lie at or below $-1$.

**4. They form one level.** Let $V$ be the space of these four states and $P$ the projector on the 1s states of $H_h$. Suppose a normalized $\psi$ in $V$ had $P\psi=0$. Then $\langle H\rangle\ge\langle H_h\rangle\ge-1/[4(1-\mu_m)]>-1$, which contradicts $\langle H\rangle\le-1$ in $V$. So $P$ maps $V$ one-to-one onto the comparison states. It commutes with the tetrahedral operations, hence $V$ transforms like the spinors $\chi$, that is, as $J=3/2$.

This representation is irreducible. Its character for rotation angle $\theta$ is $\sin2\theta/\sin(\theta/2)$. It equals $\pm4$ for the two identity elements of the double group and $\pm1$ for the 16 threefold elements. It vanishes for the others, whose rotation parts have angles of $90^\circ$ or $180^\circ$. The sum of squares is $2\times16+16\times1=48$, the order of the group, which is the criterion for irreducibility. By Schur's lemma $H$ is a multiple of the identity on $V$, so the four energies coincide.

**5. The d-wave cannot vanish.** A pure s state is a four-component function $v(r)$ of radius alone. The d part of $Hv$ is $M_c(\hat{\mathbf r})(v''-v'/r)$, and it must be zero for an eigenstate. By part 1, $M_c$ is invertible along $[100]$ if $\gamma_2\ne0$ and along $[111]$ if $\gamma_3\ne0$. Hence $v''=v'/r$, so $v=a+br^2$ with constant spinors $a,b$, which is not normalizable unless it is zero. $\square$

For the example $\mu_m=0.60$, and no level beyond the first four can lie below $-0.625\,Ry^*$. The cubic calculation with $L\le2$ gives a fourfold level at $-1.348\,Ry^*$, or 25.5 meV of binding, with d weight $0.095$ in the angular functions $d_{1,2,3}$ and $0.028$ in $d_{4,5}$, about $0.12$ in all. The cubic terms also couple to $L=4,6,\dots$; including these moves the level to $-1.3535\,Ry^*$ (25.6 meV) and the two d weights to $0.099$ and $0.0265$. The fifth state of the $L\le2$ calculation is at $-0.43\,Ry^*$. This is only an upper bound on the true fifth level: the state is p-like, and the limit $L\le2$ leaves out the f waves. With them and higher odd $L$ it falls to $-0.50\,Ry^*$, still above the bound. The condition $\mu_m<3/4$ is sufficient; the proof does not show it to be necessary. It is also restrictive. With commonly tabulated Luttinger parameters Ge and GaAs have $\mu_m\approx0.85$ and lie outside the proof, although numerical solution still gives them a fourfold ground level. Si has $\mu_m\approx0.67$, but its split-off band, 44 meV away, is not remote.

## What the d-wave changes, and what splits the level

Return to the spherical model. The d-wave state with $F=M_F=3/2$ is a combination of $|m_L,m_J\rangle$:

$$
a|2,-\tfrac12\rangle+b|1,\tfrac12\rangle+c|0,\tfrac32\rangle .
$$

Since $L_++J_+$ must annihilate it, $2a+2b=0$ and $\sqrt3\,b+\sqrt6\,c=0$. The probabilities are therefore $2/5,2/5,1/5$. In this part $\langle J_z\rangle=\frac15\cdot\frac32$ and $\langle J_z^2-\frac54\rangle=\frac15-\frac45=-\frac35$, whereas the s part gives $\frac32$ and $1$. A spin operator has no cross terms between different $L$. The Wigner–Eckart theorem then gives, within the ground level,

$$
\mathbf J\to\left(1-\tfrac45w_2\right)\mathbf F,\qquad J_z^2-\tfrac54\to\left(1-\tfrac85w_2\right)\left(F_z^2-\tfrac54\right).
$$

For $w_2=0.119$ the factors are 0.905 and 0.809.

Uniaxial strain along $z$ can add $\delta(J_z^2-\frac54)$, which splits the band edge by $2\delta$. To first order in $\delta$ the acceptor level splits by $2\delta(1-\frac85w_2)$ into two doublets, $|M_F|=3/2$ and $1/2$. A band-edge splitting of 0.200 meV gives $0.200\times0.809=0.162$ meV, and diagonalization with the strain term included agrees. These factors belong to the spherical model; the cubic model with the same parameters and $z$ along $[001]$ gives 0.775 and 0.155 meV.

Each doublet is protected by time reversal. This is also why strain cannot split the spin doublet of a donor: on such a pair, a Hermitian operator even under time reversal is a multiple of the identity. A short-range potential with full tetrahedral symmetry may shift the acceptor's $\Gamma_8$ level but cannot split it. Such central-cell shifts, and the effect of the split-off band, are absent from the energies given here. The latter is not negligible when the spin-orbit gap is small: for the cubic model parameters a gap of 44 meV raises the binding from 25.6 to about 27.9 meV.

## Table of computed values

```
gamma1, gamma2, gamma3 = 5.0, 1.0, 1.5
relative permittivity = 12.0
spherical gamma = 1.300, mu = 0.520
largest directional coupling mu_max = 0.600
effective Rydberg Ry* = 18.897 meV
effective Bohr radius a* = 3.175 nm
radial solution, spherical model:
  mu = 0.00: E = -1.0000 Ry*, d weight = 0.0000
  mu = 0.20: E = -1.0374 Ry*, d weight = 0.0170
  mu = 0.40: E = -1.1708 Ry*, d weight = 0.0693
  mu = 0.52: E = -1.3318 Ry*, d weight = 0.1191
  mu = 0.60: E = -1.5029 Ry*, d weight = 0.1607
  mu = 0.70: E = -1.8570 Ry*, d weight = 0.2231
s-only binding energy = 18.90 meV
coupled binding energy = 25.17 meV
3D Gaussian energy, spherical = -1.3318 Ry*
3D Gaussian d weight, spherical = 0.1191
ground multiplicity, mu = 0: 4
ground multiplicity, spherical: 4
ground multiplicity, cubic: 4
cubic energy (L up to 2) = -1.3481 Ry*
cubic binding energy (L up to 2) = 25.48 meV
cubic d weight: t2 part = 0.0953, e part = 0.0282
bound for all further levels, cubic = -0.6250 Ry*
fifth computed level, cubic = -0.4316 Ry*
spin factor 1-4w2/5 = 0.9047
largest projected Jz, 3D = 1.3571 hbar
strain factor 1-8w2/5 = 0.8094
projected Jz^2-5/4, 3D = 0.8094
band-edge strain splitting = 0.200 meV
first-order level splitting = 0.1619 meV
computed level splitting, 3D = 0.1619 meV
ground multiplicity, strained: 2
donor inverse-mass ratio = 0.2
donor ground multiplicity: 2
donor d weight (L up to 2) = 0.0679
```
